Stress-free walls between ferroelastic domains: the Sapriel condition

1. Premises

When a crystal passes from a parent phase with point group G to a phase whose point group is a subgroup of G, the new phase can form in several domain states, which the operations of G carry into one another. Two states form a ferroelastic pair if their spontaneous strains differ. We determine the planes along which the members of such a pair can be joined without stress.

The undeformed parent crystal serves as the reference. A point in it has the position r, with Cartesian components x₁, x₂, x₃, also written x, y, z. Planes and directions refer to this reference unless stated otherwise. I is the unit matrix, ᵀ marks the transpose, and repeated indices are summed. There are three premises.

(i) Each domain is a homogeneous deformation r → Fr + t of the reference, with det F > 0. By the polar decomposition theorem F = QU, where Q is a proper rotation and the stretch U is symmetric and positive definite. Strain means the Green–Lagrange tensor

e = ½(FᵀF − I) = ½(U² − I), so that |Fr|² = |r|² + 2 r·er.   (1)

To first order in F − I this is the infinitesimal strain, the symmetric part of F − I. We do not assume that e is small, except where an expansion is announced.

(ii) A domain is free of stress when e equals the spontaneous strain of its state. This fixes U and leaves Q free. If an operation of G with orthogonal matrix R carries state 1 into state 2, their spontaneous strains obey

e₂ = R e₁ Rᵀ.   (2)

(iii) The wall is a plane of zero thickness in an unbounded, unloaded crystal. It is coherent: the deformation is continuous across it, with neither gap nor slip. Wall energy and electric fields do not enter the condition.

2. The compatibility condition

Put the origin on the wall. Continuity at the origin makes the translations t of the two domains equal, and continuity on the rest of the wall requires

F₁r = F₂r for every r in the wall.   (3)

Equal vectors have equal lengths. With Δ = e₂ − e₁, equation (1) therefore gives

r·Δr = (e₂ − e₁)ᵢⱼ xᵢ xⱼ = 0 for every r in the wall.   (4)

This is the Sapriel compatibility condition: each line in the wall is stretched equally by the two spontaneous deformations.

The condition is also sufficient. Suppose that it holds on a plane spanned by vectors t₁ and t₂. Applying it to t₁, to t₂ and to t₁ + t₂, and using the symmetry of Δ, we find t₁·Δt₂ = 0 as well. The pair U₁t₁, U₁t₂ then has the same lengths and the same scalar product as the pair U₂t₁, U₂t₂. Complete each pair to a right-handed triple by adding its cross product. The two triples have the same scalar products and the same handedness, so a unique proper rotation Q carries the second onto the first. The deformations

F₁ = U₁, F₂ = QU₂   (5)

satisfy (3), and both have their spontaneous strains. A plane can thus carry a stress-free coherent wall if and only if (4) holds on it, and the plane then fixes the relative rotation of the domains.

3. Existence and number of walls

Suppose that a wall exists, and choose an orthonormal basis whose first two vectors lie in it. In this basis (4) says Δ₁₁ = Δ₂₂ = Δ₁₂ = 0. The first two columns of Δ are then both multiples of the third basis vector and are linearly dependent. Since a determinant does not depend on the basis,

det Δ = 0.   (6)

A second property follows from symmetry. The trace is unchanged by the orthogonal transformation (2), so e₁ and e₂ have equal traces and

tr Δ = 0.   (7)

Conversely, let Δ be nonzero and satisfy (6) and (7). One eigenvalue vanishes and the other two add to zero. The eigenvalues are therefore s, 0 and −s, with

s = √(½ tr Δ²) > 0.   (8)

Let u₊ and u₋ be the orthonormal eigenvectors belonging to s and −s. The quadratic form is a difference of squares and factorises:

r·Δr = s[(u₊·r)² − (u₋·r)²] = 2s (n·r)(m·r),   (9)

n = (u₊ − u₋)/√2, m = (u₊ + u₋)/√2.

It vanishes on the plane n·r = 0, on the plane m·r = 0, and nowhere else. Both n and m are unit vectors, and n·m = ½(1 − 1) = 0. The two planes meet along l = n × m, the eigenvector of Δ with eigenvalue zero. In matrix form (9) reads

Δ = s(nmᵀ + mnᵀ).   (10)

A ferroelastic pair therefore has either no stress-free wall, when det Δ ≠ 0, or two, when det Δ = 0. In the second case the two planes are perpendicular in the reference crystal.

The first case does occur. Let e₁ = diag(α₁, α₂, α₃) with three different entries, and let state 2 arise from it by a threefold rotation about the body diagonal of a cubic parent, so that e₂ = diag(α₃, α₁, α₂). Then det Δ = (α₃ − α₁)(α₁ − α₂)(α₂ − α₃) ≠ 0, and no plane satisfies (4).

4. Walls fixed by symmetry and walls fixed by strain

Write M(v) = I − 2vvᵀ/|v|² for the reflection in the plane normal to a vector v. Suppose that G contains a mirror M = M(n), with unit normal n, that exchanges the two states. A twofold rotation about n has the matrix −M and acts on a strain tensor in the same way, so the following covers that case too. From (2),

Δ = Me₁M − e₁ = −2n(e₁n)ᵀ − 2(e₁n)nᵀ + 4(n·e₁n)nnᵀ.

Introduce the part of e₁n that is perpendicular to n,

p = e₁n − (n·e₁n)n.   (11)

The three terms then combine into

Δ = −2(npᵀ + pnᵀ).   (12)

For a ferroelastic pair Δ ≠ 0, and hence p ≠ 0. Equation (12) has the form (10) with

m = −p/|p|, s = 2|p|.   (13)

An exchanging mirror or twofold axis thus guarantees (6), whatever the values of the strain components. One wall is normal to n and is fixed by the symmetry element. The other is normal to p, which contains the strain.

A wall is called a W wall if its orientation is the same for all spontaneous strains that the symmetry of the state allows. It is called a W′ wall, or S wall, if its orientation varies with those strains. The wall normal to n is a W wall. If a second mirror or twofold axis, with a different normal or axis direction, also exchanges the states, the same argument makes that direction a wall normal. It must then be ±m, and both walls are W walls.

By (11), adding a multiple of I to e₁ leaves p unchanged, and multiplying e₁ by a nonzero factor leaves the line of p unchanged. The orientation of an S wall therefore depends on ratios of the components of the traceless part of the strain.

5. The relative rotation of the domains

For a pair exchanged by M the rotation in (5) can be written down in closed form. The positive definite square root of a matrix is unique, so U₂² = MU₁²M implies U₂ = MU₁M. We try a product of two reflections, Q = M(v)M, which is a proper rotation about n × v through twice the angle between n and v. Since M² = I,

F₂ = QU₂ = M(v)U₁M.   (14)

For the wall normal to n choose v = U₁⁻¹n. A vector r in this wall has Mr = r. It also has v·U₁r = n·r = 0, which shows that v is the normal of the deformed wall and that M(v) leaves U₁r unchanged. Hence F₂r = U₁r, as (3) requires.

For the wall normal to m choose v = U₁n. This wall is spanned by n and l. The vector n is reversed by M, and its image U₁n is reversed again by M(v), so F₂n = U₁n. The vector l is unchanged by M, and

v·U₁l = n·(I + 2e₁)l = 2 l·e₁n = 0,

because by (11) e₁n lies in the plane of n and m. Thus M(v) leaves U₁l unchanged, and F₂l = U₁l. Condition (3) holds on the whole wall.

The rotation was shown to be unique in section 2, so the rotation angles for the walls normal to n and to m are

φₙ = 2∠(n, U₁⁻¹n), φₘ = 2∠(n, U₁n).   (15)

To first order in the strain U₁ = I + e₁ and U₁⁻¹ = I − e₁. The parts of U₁n and U₁⁻¹n perpendicular to n are then p and −p. At this order the two rotations are about l, have opposite senses, and have the common magnitude

φₙ ≈ φₘ ≈ 2|p| = s.   (16)

As a first application take a cubic parent with cell edge a₀ and a tetragonal phase with edges aₜ and cₜ > aₜ. Let the long axis lie along z in state 1 and along x in state 2, so that U₁ = diag(aₜ, aₜ, cₜ)/a₀. The mirrors normal to n = (−1, 0, 1)/√2 and to (1, 0, 1)/√2 both exchange the states, and both walls are W walls.

Measure angles in the xz plane from the −x axis. The vector n lies at 45°. The vector U₁n, parallel to (−aₜ, 0, cₜ), lies at arctan(cₜ/aₜ). The vector U₁⁻¹n, parallel to (−cₜ, 0, aₜ), lies at 90° − arctan(cₜ/aₜ). Equation (15) gives for either wall

φ = 2 arctan(cₜ/aₜ) − 90°.   (17)

This is the misfit angle of the tetragonal twin, the angle of the wedge that the rotation about y has to close. To first order in cₜ/aₜ − 1 it equals cₜ/aₜ − 1 in radians.

6. An orthorhombic phase with its polar axis along a face diagonal

Let G be the cubic group m3̄m, of order 48, which consists of all permutations of x, y, z combined with all changes of sign. Let the new phase have the group mm2, of order 4, with its twofold axis along [110] and the mirrors z → −z and x ↔ y. There are 48/4 = 12 domain states.

The spontaneous strain must be invariant under both mirrors. The first removes the xz and yz components, and the second makes the xx and yy components equal. Three parameters remain. We write ε for the xx and yy components, ε − δ for the zz component and η for the xy component, and assume δ ≠ 0 and η ≠ 0. Permuting the axes and changing their signs produces six different tensors, which we label by the distinguished cubic axis and the sign of the shear. Their quadratic forms r·er are

Z±: ε|r|² − δz² ± 2ηxy,
X±: ε|r|² − δx² ± 2ηyz,
Y±: ε|r|² − δy² ± 2ηzx.   (18)

Inversion reverses the polarisation and leaves the strain unchanged, so each tensor belongs to two domain states of opposite polarisation.

The six tensors form 15 pairs. Three pairs share a letter and twelve do not. The mirrors z → −z and x ↔ y leave Z+ unchanged and generate X−, Y+ and Y− from X+. Since G also carries Z+ into every other tensor, the twelve mixed pairs are all equivalent, as are the three others. Two cases are enough.

For state 1 = Z+ and state 2 = Z−, equation (18) gives

r·Δr = −4ηxy.   (19)

The walls are x = 0 and y = 0. Each is a mirror plane of the parent that exchanges the two tensors, and both are W walls.

For state 1 = Z+ and state 2 = X+, the tensors are exchanged by the mirror x ↔ z, whose normal is n = (−1, 0, 1)/√2. The rows of Δ are (−δ, −η, 0), (−η, 0, η) and (0, η, δ). Its trace vanishes, its determinant is δη² − η²δ = 0, and (8) gives

s = √(δ² + 2η²).   (20)

The quadratic form factorises as

r·Δr = δ(z² − x²) + 2ηy(z − x) = (z − x)[δ(x + z) + 2ηy].   (21)

The first factor gives the W wall z = x. The second gives a wall with the unit normal

m = (δ, 2η, δ)/(√2 s),

in agreement with (13), since (11) yields p = −(δ, 2η, δ)/(2√2). This is an S wall. Its indices in the cubic reference lattice are

(1 k 1), with k = 2η/δ.   (22)

It is a lattice plane if and only if k is rational. As k varies, the wall turns about the direction n, which it contains for every k. The angle ψ from [101] to its normal, counted towards [010], obeys

tan ψ = k/√2 = √2 η/δ.   (23)

For η → 0 the wall tends to the (101) wall of the tetragonal twin, and for δ → 0 it tends to (010). Counted pair by pair, the 15 pairs have 3 × 2 + 12 = 18 W walls and 12 S walls.

The polarisation decides which of the two walls of a mixed pair is free of bound charge for every k. Let it have magnitude P and lie along the twofold axis of each state, and evaluate all directions to zeroth order in the strain. A wall with unit normal ν, pointing from domain 1 into domain 2, carries the charge (P₁ − P₂)·ν per unit area. Take P₁ = P(1, 1, 0)/√2 and P₂ = ±P(0, 1, 1)/√2. With the upper sign the polarisations enclose 60° and P₁ − P₂ = −Pn. The S wall is then uncharged for every k, while the W wall carries a charge density of magnitude P. With the lower sign they enclose 120°, and P₁ − P₂ = P(1, 2, 1)/√2 is perpendicular to n, so the W wall is uncharged for every k. The S wall then carries a charge density of magnitude P|δ + 2η|/s, which vanishes for k = −1.

It remains to express these results through the cell edges. In state Z+ let the orthorhombic edges a, b and c be the images of the reference vectors a₀(0, 0, 1), a₀(1, −1, 0) and a₀(1, 1, 0). These are eigenvectors of the strain, with eigenvalues ε − δ, ε − η and ε + η. The corresponding principal stretches are

λ₁ = a/a₀, λ₂ = b/(√2 a₀), λ₃ = c/(√2 a₀).

By (1) each strain eigenvalue equals ½(λ² − 1). Hence η = (λ₃² − λ₂²)/4 and δ = (λ₂² + λ₃² − 2λ₁²)/4, or

η = (c² − b²)/(8a₀²), δ = (b² + c² − 4a²)/(8a₀²).   (24)

The reference length cancels from the orientation of the S wall:

k = 2(c² − b²)/(b² + c² − 4a²).   (25)

The squared components of n along the three principal axes are 1/2, 1/4 and 1/4. Therefore n·U₁n = (2λ₁ + λ₂ + λ₃)/4 and |U₁n|² = (2λ₁² + λ₂² + λ₃²)/4, and (15) gives for the S wall

cos(φₘ/2) = (2λ₁ + λ₂ + λ₃)/[2√(2λ₁² + λ₂² + λ₃²)].   (26)

The angle φₙ of the W wall follows on replacing each λ by 1/λ. A common factor in the λ cancels, so both angles are also independent of a₀.

7. Numerical illustration

As a model for orthorhombic KNbO₃, assume the symmetry change of section 6 and the round cell edges a = 0.400 nm, b = 0.570 nm and c = 0.573 nm. These are assumed parameters, and the results are those of the model. Choose the reference cube so that the deformation preserves volume, λ₁λ₂λ₃ = 1. This gives a₀ = ∛(abc/2) = 0.4027 nm.

Equations (24) and (20) give δ = 0.0102, η = 0.00264 and s = 0.0109. For the pair Z+, X+ the W wall is the plane z = x. By (25) the S wall is the plane (1 k 1) with k = 0.518, and by (23) its normal lies at ψ = 20.1° from [101]. The two walls are perpendicular in the reference crystal. In the deformed domain 1 their normals are along U₁⁻¹n and U₁⁻¹m, and the acute angle between them is 89.38°.

By (26), coherence across the S wall requires a relative rotation of the domains by φₘ = 0.6237°. Across the W wall the rotation is φₙ = 0.6226°. The first-order result (16) is 0.6222° and lies within one per cent of both.

Now raise the assumed edge c to 0.576 nm, an increase of 0.52 per cent, at fixed a and b. Equation (25) gives k = 0.825, and (23) gives ψ = 30.2°. The W wall remains the plane z = x, while the S wall, whose orientation is set by the ratio of two small strains, turns through 10.1°.